**Solute drift against its own electromigration force in a dilute fcc alloy**

The program tests the condition $GZ_A/Z_B<-1$, where $Z_A$ and $Z_B$ are the effective valences of host and solute and $G=L_{AB}/L_{BB}$ is the ratio of Onsager coefficients. It solves the steady master equation of one vacancy and one solute in a periodic cell, with jump rates biased by the forces. For 30 random frequency sets it asserts that $G$ and the solute mobility agree with the derived formulas and that Onsager reciprocity holds; the largest error, as a fraction of the solute mobility, is about $2\times10^{-8}$. For 120 random cases it asserts that the predicted drift direction is correct: 22 are reversed with like-signed forces, 12 with unlike-signed forces, and 86 are not reversed. The vacancy escape fraction $F$ is also compared with a Brillouin-zone integral at equal association and bulk frequencies, and both give 0.73590. In the aluminium-like example at 500 K, $G=-1.64$ turns a solute valence of $-12$ into an effective valence of $+4.37$. The remaining output sizes back stress, grain boundaries, barrier errors and other effects outside the model.

## Numerical verification

```python
"""Reversal of solute electromigration by host-solute flux coupling (fcc).

Result under test: with forces Z_A e E on host atoms and Z_B e E on solute
atoms, the solute velocity is proportional to Z_B + G Z_A, where
  G = L_AB/L_BB = (K w3 - 2 w1)/(w1 + 7 F w3/2),
  K = 3 + 7 (1-F)(w0/w4 - 1).
It opposes the solute's own force exactly when, with rho = Z_A/Z_B,
  (2 rho - 1) w1/w3 > 7 F/2 + rho K.
Vacancy jump frequencies: w0 bulk, w1 between first-shell sites of the solute,
w2 exchange with the solute, w3 out of the first shell, w4 into it.
F is the escape fraction of vacancies leaving the first shell.
Lengths on the lattice are in units of half the cubic lattice constant.
"""
from functools import lru_cache
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags

STEPS = np.array([d for d in itertools.product((-1, 0, 1), repeat=3)
                  if sum(abs(c) for c in d) == 2])


@lru_cache(maxsize=None)
def cell(n):
    """Periodic cube of n^3 fcc cells; site 0 is the solute."""
    period = 2 * n
    axis = np.arange(-n, n)
    r = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    r = r[r.sum(axis=1) % 2 == 0]
    r = r[np.argsort((r**2).sum(axis=1), kind="stable")]
    lookup = -np.ones((period,) * 3, dtype=int)
    lookup[tuple((r % period).T)] = np.arange(len(r))
    near = np.stack([lookup[tuple(((r + d) % period).T)] for d in STEPS], axis=1)
    opposite = lookup[tuple(((-r) % period).T)]
    return r, near, opposite, (r**2).sum(axis=1)


def escape_fraction(ratio, n):
    """F for w4/w0 = ratio, from the decaying outer solution in a cell."""
    r, near, _, r2 = cell(n)
    size = len(r)
    first = r2 == 2
    start = np.repeat(np.arange(size), 12)
    end = near.ravel()
    g = np.where(first[start] | first[end], ratio, 1.0)
    links = csr_matrix((g, (start, end)), shape=(size, size))
    total = np.bincount(start, weights=g, minlength=size)
    outer = slice(13, size)
    matrix = (diags(total[outer]) - links[outer, outer]).tocsr()
    rhs = links[outer, 1:13] @ r[1:13, 0].astype(float)
    # conjugate gradients with diagonal scaling
    psi = np.zeros(size - 13)
    res = rhs.copy()
    z = res / total[outer]
    direction = z.copy()
    rz = res @ z
    goal = 1e-12 * np.linalg.norm(rhs)
    for _ in range(3000):
        image = matrix @ direction
        step = rz / (direction @ image)
        psi += step * direction
        res -= step * image
        if np.linalg.norm(res) < goal:
            break
        z = res / total[outer]
        new = res @ z
        direction = z + new / rz * direction
        rz = new
    else:
        raise RuntimeError("outer solution not converged")
    site = next(i for i in range(1, 13) if r[i, 0] == 1)
    neighbours = near[site][near[site] > 12]
    assert len(neighbours) == 7
    return np.sum(1.0 - psi[neighbours - 13]) / 7


def escape_infinite(ratio, n=8):
    """Remove the leading inverse-volume error of the periodic cells."""
    return (8 * escape_fraction(ratio, 2 * n) - escape_fraction(ratio, n)) / 7


def transport(w, F):
    """Derived formulas: G, its w1 part, K and solute correlation factor."""
    w0, w1, w2, w3, w4 = w
    K = 3 + 7 * (1 - F) * (w0 / w4 - 1)
    den = w1 + 3.5 * F * w3
    return (K * w3 - 2 * w1) / den, -2 * w1 / den, K, den / (den + w2)


def drift(w, host, solute, n=4, ring=1.0, second=1.0):
    """Steady master equation of one vacancy and one solute.
    host, solute: force times half lattice constant over kT.
    ring scales the host force in w1 jumps; second scales the rates between
    first and second shell. Returns solute and total host velocity."""
    r, near, opposite, r2 = cell(n)
    size = len(r)
    first = r2 == 2
    start = np.repeat(np.arange(1, size), 12)
    end = near[1:].ravel()
    move = -np.tile(STEPS[:, 0], size - 1)
    swap = end == 0
    a, b = first[start], first[end]
    kinds = [swap, a & b, a & ~b, ~a & b]
    rate = np.select(kinds, [w[2], w[1], w[3], w[4]], w[0])
    share = np.select(kinds, [0.5, 0.5, 0.3, 0.7], 0.5)
    force = np.where(swap, solute, np.where(a & b, ring * host, host))
    link12 = (a & (r2[end] == 4)) | (b & (r2[start] == 4))
    rate = rate * np.where(link12, second, 1.0) * np.exp(share * force * move)
    final = np.where(swap, opposite[start], end)
    M = np.zeros((size - 1, size - 1))
    np.add.at(M, (final - 1, start - 1), rate)
    np.add.at(M, (start - 1, start - 1), -rate)
    M[-1] = 1.0
    rhs = np.zeros(size - 1)
    rhs[-1] = 1.0
    p = np.linalg.solve(M, rhs)
    flow = p[start - 1] * rate * move
    return flow[swap].sum(), flow[~swap].sum()


# --- escape fraction against a Brillouin-zone integral (w4 = w0) ---
def zone_average(m):
    k = (np.arange(m) + 0.5) * 2 * np.pi / m
    c = np.cos(k)
    cx, cy, cz = c[:, None, None], c[None, :, None], c[None, None, :]
    top = 2 * (1 - cx**2) * (cy + cz)**2
    return np.mean(top / (12 - 4 * (cx * cy + cy * cz + cz * cx)))


green = (8 * zone_average(96) - zone_average(48)) / 7
F_zone = (1 / green - 3) / 7
F_equal = escape_infinite(1.0)
assert abs(F_equal - F_zone) < 1e-4
F_bound = escape_fraction(1e4, 4)
assert 2 / 7 <= F_bound < 2 / 7 + 0.01
F_series = [escape_fraction(q, 4) for q in (0.01, 0.1, 1, 10, 100)]
assert all(np.diff(F_series) < 0)

# --- formulas and criterion against the master equation ---
rng = np.random.default_rng(7)
eps = 1e-4
worst_G = worst_mobility = worst_reciprocity = 0.0
cases = 120
like = unlike = normal = 0
for trial in range(cases):
    w = np.exp(1.3 * rng.normal(size=5))
    F = escape_fraction(w[4] / w[0], 4)
    G, _, K, f_B = transport(w, F)
    assert G > -2
    rho = rng.choice([-1, 1]) * np.exp(rng.uniform(-1, 2))
    Z_solute = rng.choice([-1, 1])
    velocity = drift(w, eps * rho * Z_solute, eps * Z_solute)[0]
    opposes = velocity * Z_solute < 0
    predicted = (2 * rho - 1) * w[1] / w[3] > 3.5 * F + rho * K
    assert opposes == predicted
    like += opposes and rho > 0
    unlike += opposes and rho < 0
    normal += not opposes
    if opposes and rho > 0:
        assert rho > 0.5
    if trial < 30:
        by_host = drift(w, eps, 0.0)[0]
        by_solute, host_flow = drift(w, 0.0, eps)
        weight = w[4] / w[3]
        p1 = weight / (12 * weight + len(cell(4)[0]) - 13)
        worst_G = max(worst_G, abs(by_host / by_solute - G))
        worst_reciprocity = max(worst_reciprocity,
                                abs(host_flow - by_host) / by_solute)
        worst_mobility = max(worst_mobility,
                             abs(by_solute / (4 * p1 * w[2] * f_B * eps) - 1))
assert max(worst_G, worst_reciprocity, worst_mobility) < 1e-6
assert min(like, unlike, normal) >= 3

# --- worked example: aluminium-like line, model solute, rough values ---
kB = const.k / const.e                     # eV/K
T, Z_A, Z_B = 500.0, -10.0, -12.0
barriers = np.array([0.60, 0.54, 0.56, 0.66, 0.58])   # eV, w0..w4
attempt = 1e13                            # 1/s
formation = 0.67                          # eV
a_cm = 0.405e-7                           # cm
resistivity, current = 5e-6, 1e6          # ohm cm, A/cm2
field = resistivity * current             # V/cm
kT = kB * T


def rates(temperature):
    return attempt * np.exp(-barriers / (kB * temperature))


def effective_valence(temperature):
    w = rates(temperature)
    return Z_B + Z_A * transport(w, escape_infinite(w[4] / w[0]))[0]


w = rates(T)
F = escape_infinite(w[4] / w[0])
F_coarse = escape_infinite(w[4] / w[0], 4)
assert abs(F - F_coarse) < 1e-3
G, G_ring, K, f_B = transport(w, F)
Z_eff = Z_B + G * Z_A
rho = Z_A / Z_B
threshold = (3.5 * F + rho * K) / (2 * rho - 1)
assert (w[1] / w[3] > threshold) and Z_eff * Z_B < 0
T_flip = brentq(effective_valence, 300.0, 930.0, xtol=1e-3)
for shift, sign in ((-40, 1), (40, -1)):
    wt = rates(T_flip + shift) / attempt
    wt = wt / wt[0]
    assert sign * drift(wt, eps * Z_A, eps * Z_B)[0] > 0

c_v = np.exp(-formation / kT)
D_B = a_cm**2 * c_v * w[4] / w[3] * w[2] * f_B
to_nm_h = 1e7 * 3600
v_B = D_B * Z_eff * field / kT * to_nm_h
v_bare = D_B * Z_B * field / kT * to_nm_h
v_A = a_cm**2 * c_v * w[0] * Z_A * field / kT * to_nm_h

# --- size of neglected effects ---
def back_fraction(G):
    return (Z_B + G * Z_A) / (Z_A * (1 + G))


def ring_loss(G, G_ring):
    return (Z_B + G * Z_A) / (Z_A * G_ring)


wn = w / w[0]
G4, G4_ring, _, _ = transport(wn, escape_fraction(wn[4], 4))
y4, loss4 = back_fraction(G4), ring_loss(G4, G4_ring)
scale = abs(drift(wn, 0.0, eps * Z_B)[0])
assert abs(drift(wn, eps * Z_A * (1 - y4),
                 eps * (Z_B - y4 * Z_A))[0]) < 1e-5 * scale
assert abs(drift(wn, eps * Z_A, eps * Z_B, ring=1 - loss4)[0]) < 1e-5 * scale
y_stop, loss_stop = back_fraction(G), ring_loss(G, G_ring)
volume = (a_cm * 1e-2)**3 / 4              # m3
host_force = abs(Z_A) * const.e * field * 100   # N
stress_gradient = y_stop * host_force / volume * 1e-12  # MPa/um
saddle = np.exp(0.05 / kT)
G_second = (drift(wn, eps, 0.0, second=saddle)[0]
            / drift(wn, 0.0, eps, second=saddle)[0])
solute_fraction = 1e-3
bound = 12 * solute_fraction * w[4] / w[3]
boundary = 0.5 / 1000 * np.exp((formation + barriers[0] - 0.80) / kT)
heat_gradient = abs(Z_eff) * field * T / 0.10 * 1e-4    # K/um
nonlinear = abs(Z_B) * field * a_cm / np.sqrt(2) / kT
margin = kT * np.log(w[1] / w[3] / threshold)
pile_up = kT / (abs(Z_eff) * field) * 1e4               # um
G_equal = transport(np.ones(5), F_equal)[0]

print(f"F at w4=w0, cells / zone integral: {F_equal:.5f} / {F_zone:.5f}")
print(f"7F at w4/w0 = 10000 (bound is 2): {7*F_bound:.4f}")
print(f"G for equal frequencies: {G_equal:.4f}")
print(f"least |Z_A/Z_B| for unlike reversal there: {1/G_equal:.3f}")
print(f"largest error of G, master equation: {worst_G:.1e}")
print(f"largest relative error of solute mobility: {worst_mobility:.1e}")
print(f"largest reciprocity error: {worst_reciprocity:.1e}")
print(f"random cases tested: {cases}")
print(f"reversed like / reversed unlike / normal: {like} / {unlike} / {normal}")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print("barriers w0,w1,w2,w3,w4:", *[f"{b:.2f}" for b in barriers], "eV")
print(f"attempt frequency: {attempt:.0e} 1/s")
print(f"vacancy formation energy: {formation:.2f} eV")
print(f"lattice constant: {a_cm*1e7:.3f} nm")
print(f"resistivity: {resistivity*1e6:.1f} uohm cm")
print(f"current density: {current/1e6:.1f} MA/cm2, field: {field:.2f} V/cm")
print(f"Z_A: {Z_A:.0f}, Z_B: {Z_B:.0f}, rho: {rho:.4f}")
print("w0,w1,w2,w3,w4:", *[f"{q:.3e}" for q in w], "1/s")
print(f"w4/w0: {w[4]/w[0]:.4f}, w4/w3: {w[4]/w[3]:.4f}")
print(f"F: {F:.5f}, shift from half-size cells: {F-F_coarse:.1e}")
print(f"K: {K:.4f}, f_B: {f_B:.4f}")
print(f"w1/w3: {w[1]/w[3]:.3f}, threshold: {threshold:.3f}")
print(f"G: {G:.4f}, effective valence: {Z_eff:.3f}")
print(f"largest |Z_B| still reversed: {abs(G*Z_A):.2f}")
print(f"temperature of sign change: {T_flip:.1f} K")
print(f"vacancy fraction: {c_v:.3e}")
print(f"solute diffusivity: {D_B:.3e} cm2/s")
print(f"solute velocity along field, coupled: {v_B:.4f} nm/h")
print(f"solute velocity along field, L_AB=0: {v_bare:.4f} nm/h")
print(f"host velocity along field: {v_A:.4f} nm/h")
print(f"solute minus host velocity: {v_B-v_A:.4f} nm/h")
print(f"back-stress share of host force stopping solute: {y_stop:.3f}")
print(f"stress gradient stopping solute: {stress_gradient:.1f} MPa/um")
print(f"effective valence at full back stress: {Z_B-Z_A:.1f}")
print(f"loss of host force in w1 jumps stopping solute: {100*loss_stop:.1f} %")
print(f"G in 256-site cell: {G4:.4f}")
print(f"same, shell 1-2 saddle lower by 0.05 eV: {G_second:.4f}")
print(f"12 c_B w4/w3 at c_B = {100*solute_fraction:.1f} at%: {bound:.4f}")
print(f"parallel boundaries/lattice host transport (0.80 eV, 0.5 nm, 1 um): {boundary:.1f}")
print(f"thermal gradient rivaling drift (0.10 eV net heat of transport, vacancy gradient included): {heat_gradient:.2f} K/um")
print(f"solute field work over kT, jump parallel to field: {nonlinear:.1e}")
print(f"E3-E1 error that removes reversal, F fixed: {margin:.4f} eV")
print(f"solute pile-up length: {pile_up:.1f} um")
print("tests ok")
```

Running it gives:

```
F at w4=w0, cells / zone integral: 0.73590 / 0.73590
7F at w4/w0 = 10000 (bound is 2): 2.0012
G for equal frequencies: 0.2797
least |Z_A/Z_B| for unlike reversal there: 3.576
largest error of G, master equation: 1.6e-08
largest relative error of solute mobility: 6.2e-10
largest reciprocity error: 2.0e-08
random cases tested: 120
reversed like / reversed unlike / normal: 22 / 12 / 86
temperature: 500 K, kT: 0.04309 eV
barriers w0,w1,w2,w3,w4: 0.60 0.54 0.56 0.66 0.58 eV
attempt frequency: 1e+13 1/s
vacancy formation energy: 0.67 eV
lattice constant: 0.405 nm
resistivity: 5.0 uohm cm
current density: 1.0 MA/cm2, field: 5.00 V/cm
Z_A: -10, Z_B: -12, rho: 0.8333
w0,w1,w2,w3,w4: 8.959e+06 3.606e+07 2.267e+07 2.226e+06 1.425e+07 1/s
w4/w0: 1.5907, w4/w3: 6.4027
F: 0.65842, shift from half-size cells: 1.5e-07
K: 2.1121, f_B: 0.6450
w1/w3: 16.201, threshold: 6.097
G: -1.6368, effective valence: 4.368
largest |Z_B| still reversed: 16.37
temperature of sign change: 738.3 K
vacancy fraction: 1.765e-07
solute diffusivity: 2.710e-14 cm2/s
solute velocity along field, coupled: 0.4946 nm/h
solute velocity along field, L_AB=0: -1.3586 nm/h
host velocity along field: -0.1083 nm/h
solute minus host velocity: 0.6029 nm/h
back-stress share of host force stopping solute: 0.686
stress gradient stopping solute: 33.1 MPa/um
effective valence at full back stress: -2.0
loss of host force in w1 jumps stopping solute: 24.9 %
G in 256-site cell: -1.6249
same, shell 1-2 saddle lower by 0.05 eV: -1.6232
12 c_B w4/w3 at c_B = 0.1 at%: 0.0768
parallel boundaries/lattice host transport (0.80 eV, 0.5 nm, 1 um): 27.3
thermal gradient rivaling drift (0.10 eV net heat of transport, vacancy gradient included): 10.92 K/um
solute field work over kT, jump parallel to field: 4.0e-05
E3-E1 error that removes reversal, F fixed: 0.0421 eV
solute pile-up length: 19.7 um
tests ok
```
